# Supply impedance of a 100 watt processor at 0.7 volt: a program that tests the result

```python
# Result under test: a load of power P at voltage V whose current steps by a
# fraction f of P/V causes a droop of at most r*V if the supply impedance is
# flat and no larger than
#     Z_t = r V^2 / (f P).
# Circuit: ideal source -> feed (R_s, L) -> die node; a capacitor branch
# (R_c, L_c, C) also feeds the die node. "Droop" is the fall of the die voltage
# from its steady value before the step. All internal quantities are in SI units.
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import brentq


def droop_trace(R_s, L, R_c, C, L_c, segments):
    """Integrate the circuit; segments = (duration, start current, end current)."""
    state = np.array([0.0, 0.0])  # extra feed current, fall of capacitor voltage
    times, loads, droops = [], [], []
    start = 0.0
    for duration, I_a, I_b in segments:
        slope = (I_b - I_a) / duration

        def feed_slope(t, i, u):
            load = I_a + slope * t
            return (u + R_c * (load - i) - R_s * i + L_c * slope) / (L + L_c)

        def rhs(t, y):
            return [feed_slope(t, y[0], y[1]), (I_a + slope * t - y[0]) / C]

        t = np.linspace(0.0, duration, 4001)
        sol = solve_ivp(rhs, (0.0, duration), state, t_eval=t,
                        rtol=1e-9, atol=1e-11)
        assert sol.success
        i, u = sol.y
        times.append(start + t)
        loads.append(I_a + slope * t)
        droops.append(R_s * i + L * feed_slope(t, i, u))
        state = sol.y[:, -1]
        start += duration
    return np.concatenate(times), np.concatenate(loads), np.concatenate(droops)


def impedance(freq, R_s, L, R_c, C):
    s = 2j * np.pi * freq
    feed, branch = R_s + s * L, R_c + 1 / (s * C)
    return feed * branch / (feed + branch)


# Inputs
P, V, f, r = 100.0, 0.7, 0.5, 0.05
C = 100e-6            # capacitance near the die
L_c = 1e-12           # effective inductance of the capacitor branch
t_ramp = 10e-9        # rise time of the load current
alpha, warming = 0.004, 60.0
rho, thickness = 2e-8, 30e-6

# Target impedance
I_full = P / V
dI = f * I_full
limit = r * V
Z = r * V**2 / (f * P)

# Flat network: the droop must follow the load current for any waveform
L = Z**2 * C
tau = Z * C
long_time = 20 * tau
freq = np.logspace(2, 10, 20001)
Z_flat = impedance(freq, Z, L, Z, C)
assert np.max(np.abs(Z_flat / Z - 1)) < 1e-9
step = [(long_time, dI, dI)]
_, load, v = droop_trace(Z, L, Z, C, 0.0, step)
flat_peak = np.max(v)
assert abs(flat_peak / limit - 1) < 1e-6
waveform = [(t_ramp, 0, dI), (2 * tau, dI, dI), (tau, 0.3 * dI, 0.8 * dI)]
_, load, v = droop_trace(Z, L, Z, C, 0.0, waveform)
assert np.max(np.abs(v - Z * load)) < 1e-6 * limit

# Network without resistance: one step, then an opposite step half a period later
_, _, v = droop_trace(0.0, L, 0.0, C, 0.0, step)
lossless_peak = np.max(np.abs(v))
assert abs(lossless_peak / (dI * np.sqrt(L / C)) - 1) < 1e-4
half_period = np.pi * np.sqrt(L * C)
toggle = [(half_period, dI, dI), (long_time, 0.0, 0.0)]
_, _, v = droop_trace(0.0, L, 0.0, C, 0.0, toggle)
toggle_peak = np.max(np.abs(v))
assert abs(toggle_peak / (2 * dI * np.sqrt(L / C)) - 1) < 1e-4

# Capacitor without resistance: |Z(f)| within the target, droop slightly above it
q = np.sqrt(2) - 1
L_q = q * Z**2 * C
mask_peak = np.max(np.abs(impedance(freq, Z, L_q, 0.0, C))) / Z
assert mask_peak < 1 + 1e-9
assert np.max(np.abs(impedance(freq, Z, 1.1 * L_q, 0.0, C))) > 1.001 * Z
_, _, v = droop_trace(Z, L_q, 0.0, C, 0.0, step)
mask_droop = np.max(v)
a = Z / (2 * L_q)
b = np.sqrt(1 / (L_q * C) - a**2)
k = (a - 1 / tau) / b
phase = np.pi - np.arctan((1 / tau) / (a * k + b))
overshoot = -np.exp(-a * phase / b) * (np.cos(phase) + k * np.sin(phase))
assert abs(mask_droop / limit - 1 - overshoot) < 1e-4

# Loss and power balance when the flat resistance extends to dc
V_source = V + Z * (I_full - dI)
V_die_full = V_source - Z * I_full
loss = I_full**2 * Z
assert abs(loss - r / f * P) < 1e-9
assert abs(V_source * I_full - V_die_full * I_full - loss) < 1e-9
assert abs(V - V_die_full - limit) < 1e-12

# Loads whose final current depends on the die voltage
I_before = I_full - dI
load_laws = {"constant power": lambda x: P / x,
             "current ~ voltage": lambda x: P * x / V**2}
law_droop, law_Z = {}, {}
for name, current in load_laws.items():
    def settled_droop(z):
        return V - brentq(lambda x: V - z * (current(x) - I_before) - x, 0.5, V)
    law_droop[name] = settled_droop(Z)
    law_Z[name] = limit / (current(V - limit) - I_before)
    assert abs(settled_droop(law_Z[name]) - limit) < 1e-9
assert law_Z["constant power"] < Z < law_Z["current ~ voltage"]

# Inductance of the capacitor branch during a finite ramp
ramp = [(t_ramp, 0.0, dI), (long_time, dI, dI)]
_, _, v = droop_trace(Z, L, Z, C, L_c, ramp)
ramp_peak = np.max(v)
inductive_bound = L_c * dI / t_ramp
assert 0.4 * inductive_bound < ramp_peak - limit < inductive_bound

# Warm feed: only the series feed resistance rises
warm_factor = 1 + alpha * warming
_, _, v = droop_trace(warm_factor * Z, L, Z, C, 0.0, step)
warm_peak = np.max(v)
assert abs(warm_peak / (warm_factor * limit) - 1) < 1e-3

sheet = rho / thickness

print(f"power                                   {P:.0f} W")
print(f"die voltage before the step             {V:.2f} V")
print(f"step as fraction of full current        {f:.2f}")
print(f"allowed ripple                          {100*r:.0f} percent")
print(f"full current                            {I_full:.1f} A")
print(f"current step                            {dI:.1f} A")
print(f"allowed droop                           {1e3*limit:.1f} mV")
print(f"target impedance                        {1e3*Z:.3f} mOhm")
print(f"target at twice the voltage, same power {1e3*r*(2*V)**2/(f*P):.2f} mOhm")
print(f"capacitance near die                    {1e6*C:.0f} uF")
print(f"feed inductance for flat impedance      {1e12*L:.1f} pH")
print(f"time constant R*C                       {1e9*tau:.1f} ns")
print(f"flat network, simulated droop           {1e3*flat_peak:.2f} mV")
print(f"no resistance, one step, peak           {1e3*lossless_peak:.2f} mV")
print(f"half period of that network             {1e9*half_period:.0f} ns")
print(f"no resistance, two timed steps, peak    {1e3*toggle_peak:.2f} mV")
print(f"limit of q = L/(R^2 C) for |Z| <= R     {q:.3f}")
print(f"largest |Z|/R at that limit             {mask_peak:.4f}")
print(f"droop at that limit, simulated          {1e3*mask_droop:.2f} mV")
print(f"overshoot from formula                  {100*overshoot:.2f} percent")
print(f"source voltage for flat dc resistance   {V_source:.3f} V")
print(f"die voltage at full current             {V_die_full:.3f} V")
print(f"power reaching die at full current      {V_die_full*I_full:.1f} W")
print(f"loss in supply at full current          {loss:.1f} W")
for name in load_laws:
    print(f"{name}: droop at target Z      {1e3*law_droop[name]:.1f} mV")
    print(f"{name}: impedance needed       {1e3*law_Z[name]:.3f} mOhm")
print(f"capacitor branch inductance             {1e12*L_c:.1f} pH")
print(f"current rise time                       {1e9*t_ramp:.0f} ns")
print(f"inductive extra droop, upper estimate   {1e3*inductive_bound:.1f} mV")
print(f"inductive extra droop, simulated        {1e3*(ramp_peak-limit):.1f} mV")
print(f"resistance coefficient                  {alpha:.3f} per K")
print(f"temperature rise of feed                {warming:.0f} K")
print(f"droop with warm feed, simulated         {1e3*warm_peak:.1f} mV")
print(f"sheet resistivity                       {1e8*rho:.1f} uOhm cm")
print(f"sheet thickness                         {1e6*thickness:.0f} um")
print(f"dc resistance of one square of sheet    {1e3*sheet:.2f} mOhm")
print("tests ok")
```

Printed output:

```
power                                   100 W
die voltage before the step             0.70 V
step as fraction of full current        0.50
allowed ripple                          5 percent
full current                            142.9 A
current step                            71.4 A
allowed droop                           35.0 mV
target impedance                        0.490 mOhm
target at twice the voltage, same power 1.96 mOhm
capacitance near die                    100 uF
feed inductance for flat impedance      24.0 pH
time constant R*C                       49.0 ns
flat network, simulated droop           35.00 mV
no resistance, one step, peak           35.00 mV
half period of that network             154 ns
no resistance, two timed steps, peak    70.00 mV
limit of q = L/(R^2 C) for |Z| <= R     0.414
largest |Z|/R at that limit             1.0000
droop at that limit, simulated          36.08 mV
overshoot from formula                  3.09 percent
source voltage for flat dc resistance   0.735 V
die voltage at full current             0.665 V
power reaching die at full current      95.0 W
loss in supply at full current          10.0 W
constant power: droop at target Z      39.1 mV
constant power: impedance needed       0.443 mOhm
current ~ voltage: droop at target Z      31.8 mV
current ~ voltage: impedance needed       0.544 mOhm
capacitor branch inductance             1.0 pH
current rise time                       10 ns
inductive extra droop, upper estimate   7.1 mV
inductive extra droop, simulated        4.5 mV
resistance coefficient                  0.004 per K
temperature rise of feed                60 K
droop with warm feed, simulated         43.4 mV
sheet resistivity                       2.0 uOhm cm
sheet thickness                         30 um
dc resistance of one square of sheet    0.67 mOhm
tests ok
```
